# What is the phase-locking range of two spin-torque nanocontacts 500 nm apart?

I am modelling two nanocontacts on one magnetic film, 500 nm apart centre to centre. A direct current drives the magnetization under each contact into steady precession, and each contact feels the spin waves that the other emits. The precession frequency depends on the precession power, so I doubt that I can copy the locking range of a linear oscillator.

How does this dependence enter the locking range? Do the contacts lock if their uncoupled frequencies differ by 15 MHz, and what if they differ by 40 MHz?

---

## Answer

A force changes the power of the precession, and the changed power shifts the frequency. This second route to the phase multiplies the locking range of a contact driven by an external force by $\sqrt{1+\nu^2}$, where $\nu$ is a dimensionless nonlinearity. The seven problems below derive that factor for one driven contact, then couple two contacts and put in numbers.

**Conventions.** One mode per contact is described by a dimensionless complex amplitude $c$ with power $p=|c|^2$. Free precession goes as $e^{-i\omega t}$ with $\omega>0$. All symbols $\omega,\Gamma,N,\Omega,\Delta$ are angular rates in rad/s; values in MHz or GHz are these rates divided by $2\pi$.

### Problem 1: the free contact

Without a force, let

$$\dot c=-i\omega(p)\,c-G(p)\,c,\qquad G(p)=\Gamma_G(1+Qp)-\zeta\Gamma_G(1-p).$$

The first term of $G$ is damping, with $Q\ge 0$. The second is the gain from the spin torque, with $\zeta>1$ the current divided by its threshold value. Let $\omega(p)=\omega_{\rm lin}+Np$. Find the steady power $p_0$ and the rate at which a small power deviation decays.

**Solution.** Since $\dot p=c^*\dot c+c\,\dot c^*$, the power obeys $\dot p=-2G(p)\,p$. Collecting terms,

$$G(p)=\Gamma_G\left[(1-\zeta)+(Q+\zeta)p\right],$$

which vanishes at

$$p_0=\frac{\zeta-1}{\zeta+Q}.$$

Write $p=p_0+\delta p$. To first order, $\dot{\delta p}=-2p_0G'(p_0)\,\delta p$. Define

$$\Gamma_p=p_0G'(p_0)=(\zeta-1)\Gamma_G .$$

Power deviations then decay as $e^{-2\Gamma_pt}$, and the steady state is stable because $\zeta>1$. The free-running frequency is $\omega_0=\omega(p_0)$. The ratio needed below is

$$\nu=\frac{Np_0}{\Gamma_p}=\frac{N}{(\zeta+Q)\,\Gamma_G}.$$

It has the sign of $N$.

### Problem 2: adding a force

Add $Fe^{-i\omega_et}$, with $F>0$, to the right-hand side. Find the equations for the power and for the phase $\Phi$ defined by $c=\sqrt p\,e^{i(\Phi-\omega_et)}$, to first order in $F$ and $\delta p$.

**Solution.** Divide the equation of motion by $c$:

$$\frac{\dot p}{2p}+i(\dot\Phi-\omega_e)=-i\omega(p)-G(p)+\frac{F}{\sqrt p}\,e^{-i\Phi}.$$

The real and imaginary parts are

$$\dot p=-2G(p)\,p+2F\sqrt p\cos\Phi,\qquad \dot\Phi=\omega_e-\omega(p)-\frac{F}{\sqrt p}\sin\Phi .$$

Now expand about $p_0$ and drop the products $\delta p^2$ and $F\,\delta p$. With the detuning $\delta\omega=\omega_e-\omega_0$ and the abbreviation $f=F/\sqrt{p_0}$,

$$\dot{\delta p}=-2\Gamma_p\,\delta p+2fp_0\cos\Phi,$$

$$\dot\Phi=\delta\omega-N\,\delta p-f\sin\Phi .$$

The force acts on the phase directly through $f\sin\Phi$ and indirectly through $N\,\delta p$.

### Problem 3: eliminating the power

Assume that $\Phi$ changes little during the time $1/(2\Gamma_p)$. Reduce the two equations to one for the phase.

**Solution.** After the initial transient, the power equation has the solution

$$\delta p(t)=2fp_0\int_0^\infty e^{-2\Gamma_ps}\cos\Phi(t-s)\,ds .$$

To see what "little" means, let $\Phi$ advance at a constant rate $w$ and set $r=w/(2\Gamma_p)$. The integral gives

$$\delta p=\frac{fp_0}{\Gamma_p}\,\frac{\cos\Phi+r\sin\Phi}{1+r^2}.$$

For $|r|\ll1$ this becomes

$$\delta p=\frac{fp_0}{\Gamma_p}\cos\Phi ,$$

so the relative power change is at most $f/\Gamma_p$. Insert this into the phase equation and use $Np_0/\Gamma_p=\nu$:

$$\dot\Phi=\delta\omega-f(\sin\Phi+\nu\cos\Phi).$$

With $\alpha=\arctan\nu$ between $-\pi/2$ and $\pi/2$, we have $\cos\alpha=1/\sqrt{1+\nu^2}$ and $\sin\alpha=\nu/\sqrt{1+\nu^2}$. The bracket is therefore $\sqrt{1+\nu^2}\,\sin(\Phi+\alpha)$, and

$$\boxed{\dot\Phi=\delta\omega-\Delta_0\sin(\Phi+\alpha),\qquad \Delta_0=\sqrt{1+\nu^2}\,\frac{F}{\sqrt{p_0}}}$$

In the shifted phase $\chi=\Phi+\alpha$ this is the Adler equation, $\dot\chi=\delta\omega-\Delta_0\sin\chi$.

### Problem 4: the locking range

For which detunings does the contact lock to the force, and with what phase? Check the stability with the power kept as a variable.

**Solution.** A locked state has $\dot\chi=0$, so $\sin\chi=\delta\omega/\Delta_0$. This has solutions for $|\delta\omega|\le\Delta_0$. For $|\delta\omega|<\Delta_0$ there are two per turn, one with $\cos\chi>0$ and one with $\cos\chi<0$.

Small deviations from a locked state of the two equations in Problem 2 evolve with the matrix

$$J=\begin{pmatrix}-f\cos\Phi&-N\\-2fp_0\sin\Phi&-2\Gamma_p\end{pmatrix}$$

acting on $(\delta\Phi,\delta p)$. Its determinant is

$$\det J=2\Gamma_pf(\cos\Phi-\nu\sin\Phi)=2\Gamma_p\Delta_0\cos\chi .$$

Its trace, $-(2\Gamma_p+f\cos\Phi)$, is negative if $f<2\Gamma_p$. Under that condition a state with $\cos\chi>0$ is stable, and one with $\cos\chi<0$ is unstable. The contact thus has a stable locked state for $|\delta\omega|<\Delta_0$, with

$$\Phi=-\alpha+\arcsin\frac{\delta\omega}{\Delta_0}.$$

The full width of the range is $2\Delta_0$. Within the first-order equations, $f<2\Gamma_p$ is sufficient for this result; the fast power relaxation of Problem 3 is not needed.

At zero detuning $\Phi=-\arctan\nu$. Because ${\rm Re}\,c=\sqrt p\cos(\omega_et-\Phi)$, a contact with $\nu>0$ then leads the force by $\arctan\nu$. This is the intrinsic phase shift.

### Problem 5: the beat outside the range

Let $|\delta\omega|>\Delta_0$. How often does the phase slip by a full turn?

**Solution.** Take $\delta\omega>\Delta_0$ first. Then $\dot\chi>0$ at every phase, and one turn takes

$$T=\int_0^{2\pi}\frac{d\chi}{\delta\omega-\Delta_0\sin\chi}.$$

Substitute $u=\tan(\chi/2)$, so that $d\chi=2\,du/(1+u^2)$ and $\sin\chi=2u/(1+u^2)$. As $\chi$ covers a full turn, $u$ covers the real line:

$$T=\int_{-\infty}^{\infty}\frac{2\,du}{\delta\omega\,(1+u^2)-2\Delta_0u}=\frac{2\pi}{\sqrt{\delta\omega^2-\Delta_0^2}} .$$

The second step completes the square in $u$. For $\delta\omega<-\Delta_0$, replacing $\chi$ by $-\chi$ gives the same period. The angular beat frequency is therefore

$$\omega_b=\frac{2\pi}{T}=\sqrt{\delta\omega^2-\Delta_0^2},$$

which goes to zero at the edge of the locking range.

### Problem 6: two contacts that drive each other

Two contacts share the same $G$, $N$ and $p_0$, while their free-running frequencies $\omega_1$ and $\omega_2$ differ slightly. A spin wave of wave number $k$ travels the distance $d$ between them. Contact 1 receives the term $\Omega e^{i\beta}c_2$ and contact 2 receives $\Omega e^{i\beta}c_1$, with $\Omega>0$ and $\beta=kd$. Emission and reception are assumed to add no further phase. Find the equation for the phase difference.

**Solution.** Write $c_j=\sqrt{p_j}\,e^{i\theta_j}$. To first order in $\Omega$, contact 1 feels a force of amplitude $F=\Omega\sqrt{p_0}$ and phase $\theta_2+\beta$. Hence $f=\Omega$ and

$$\Delta_0=\sqrt{1+\nu^2}\,\Omega .$$

The phase of contact 1 relative to its force is $\theta_1-\theta_2-\beta$. Applying Problem 3 to each contact gives

$$\dot\theta_1=-\omega_1-\Delta_0\sin(\theta_1-\theta_2-\beta+\alpha),$$

$$\dot\theta_2=-\omega_2-\Delta_0\sin(\theta_2-\theta_1-\beta+\alpha).$$

Subtract the second from the first, with $\psi=\theta_1-\theta_2$ and $\delta=\omega_2-\omega_1$. The two sines combine to

$$\dot\psi=\delta-2\Delta_0\cos(\beta-\alpha)\sin\psi .$$

This is again an Adler equation, now with the mutual locking range

$$\boxed{\Delta_m=2\Delta_0|\cos(\beta-\alpha)|=2\Omega\,|\cos\beta+\nu\sin\beta|}$$

The contacts lock for $|\delta|<\Delta_m$. Outside the range they beat at $\sqrt{\delta^2-\Delta_m^2}$. At $\delta=0$ the stable state has $\psi=0$ if $\cos(\beta-\alpha)>0$, and $\psi=\pi$ if $\cos(\beta-\alpha)<0$.

In a locked state both contacts run at one frequency. Half the sum of the phase equations gives it:

$$\omega_L=\frac{\omega_1+\omega_2}{2}-\Delta_0\sin(\beta-\alpha)\cos\psi .$$

### Problem 7: your contacts, 500 nm apart

Let contact 2 be the faster one. Decide whether the pair locks at detunings of 15 MHz and 40 MHz, and find the phase difference or the beat frequency.

**Solution.** You give no film parameters, so I use a model film. Every value in this table is assumed.

| Assumed parameter | Value |
|---|---|
| damping rate $\Gamma_G/2\pi$ | 0.2 GHz |
| current over threshold $\zeta$ | 2 |
| nonlinear damping $Q$ | 3 |
| frequency shift $N/2\pi$ | 3 GHz |
| coupling $\Omega/2\pi$ at this spacing | 4 MHz |
| spin-wave wavelength $2\pi/k$ at the mean frequency | 230 nm |
| spin-wave group velocity $v_g$ | 2000 m/s |

**Step 1: each contact alone.** Problem 1 gives $p_0=$ 0.200, $\Gamma_p/2\pi=$ 200 MHz and $\nu=$ 3.00. The intrinsic phase shift is $\alpha=$ 71.6°.

**Step 2: one-way drive.** If contact 2 drove contact 1 without any return action, the locking range would be $\Delta_0/2\pi=$ 12.6 MHz.

**Step 3: mutual drive.** The spacing holds 2.17 wavelengths, and $\cos(\beta-\alpha)=$ 0.988. Therefore

$\Delta_m/2\pi=$ **25.0 MHz**.

**Step 4: detuning of 15 MHz.** This is inside the mutual range, so the contacts lock. The phase difference is

$$\psi=\arcsin\frac{\delta}{2\Delta_0\cos(\beta-\alpha)},$$

which equals 36.9°. The slower contact 1 lags by this angle. The common frequency lies 1.58 MHz above the mean of the two free-running frequencies.

The same detuning exceeds the one-way range of Step 2, so here the return action is needed for locking. The nonlinearity is needed too: with $\nu=0$ and the same $\Omega$ and $\beta$, the mutual range would be 3.68 MHz.

**Step 5: detuning of 40 MHz.** This is outside the range. The contacts drift past each other with a beat frequency of **31.2 MHz**, less than the bare detuning.

**Step 6: checking the premises.** The relative power change of each contact is at most $\Omega/\Gamma_p=$ 0.0200. In the drifting state $|\dot\psi|\le|\delta|+\Delta_m$, so the ratio $r$ of Problem 3, taken with the largest rate, is 0.162.

The coupling term also ignores the travel time $d/v_g$ of slow phase changes. By the phase equations, each contact's frequency differs from the mean by at most $|\delta|/2+\Delta_0$. Multiplied by $d/v_g$, this gives a phase error of at most 0.0513 rad at the larger detuning.

**Step 7: the role of the spacing.** The range $\Delta_m$ vanishes where $\beta-\alpha$ is an odd multiple of $\pi/2$. These spacings are half a wavelength apart, here 115 nm, and a smooth decay of $\Omega$ with distance does not move them. The nearest one below yours is 448 nm. At that spacing the first-order model gives no mutual locking at any nonzero detuning, however large the one-way range $\Delta_0$ is.